OFFICE HOURS: THE SPACE CHARGE OF AN IDEAL MOS CAPACITOR IN EQUILIBRIUM

Student: The silicon under my gate has carriers that follow the potential, and a potential that follows the carriers. How can I get the charge per area, Qs, without first solving for the potential profile?

Lecturer: The charge needs the surface field, and that follows from the surface potential alone. Let me fix conventions. The semiconductor fills x > 0, with the oxide at x = 0. Its net doping N = ND − NA is uniform and fully ionised, and its permittivity is ε. Define u = (EF − Ei)/kT, with value us at the surface and uB in the neutral bulk. Ei is the intrinsic level, q > 0 the elementary charge, and ψ the potential measured from the bulk. Then

u − uB = qψ/kT, and Y = us − uB.

For nondegenerate carriers, n = ni exp(u) and p = ni exp(−u). The claim is

|Qs| = 2 q ni LDi F, with LDi = √(εkT/(2q²ni)),
F² = 2[cosh us − cosh uB − (us − uB) sinh uB].

This is the Kingston-Neustadter form. With λ = p0/ni = exp(−uB), the Garrett-Brattain form is

F² = λ(exp(−Y) − 1) + (exp(Y) − 1)/λ + (λ − 1/λ)Y.

Here n0 and p0 are the bulk densities, and F ≥ 0.


FIRST DERIVATION: INTEGRATE POISSON'S EQUATION ONCE

Student: Poisson's equation is nonlinear here. Where do you start?

Lecturer: With neutrality in the bulk: N = n0 − p0 = 2ni sinh uB. The charge density is therefore

ρ = q(p − n + N) = −2q ni (sinh u − sinh uB).

Poisson's equation, d²ψ/dx² = −ρ/ε, becomes

d²u/dx² = (sinh u − sinh uB)/LDi².

Multiply by 2 du/dx. The left side is the derivative of (du/dx)². Integrate from the bulk, where u = uB and du/dx = 0, to a point with value u:

(du/dx)² = (2/LDi²)[cosh u − cosh uB − (u − uB) sinh uB].

At the surface the right side is F²/LDi².

Student: You've lost the sign of du/dx.

Lecturer: We can recover it. The bracket has second derivative cosh u > 0, and both its value and its slope vanish at uB. So it is positive for every u ≠ uB. If us > uB, then du/dx cannot vanish before u reaches uB. A positive slope would carry u away from uB for good, so the slope is negative. For us < uB it is positive.

The field is E = −(kT/q) du/dx. Gauss's law, with zero field in the bulk, gives Qs = −εE(0). Hence

|Qs| = (εkT/q) F/LDi = 2q ni LDi F,

because εkT = 2q² ni LDi². Qs is negative for Y > 0 and positive for Y < 0.

Student: And the form with λ?

Lecturer: Put us = uB + Y:

2cosh us = exp(Y)/λ + λexp(−Y),
2cosh uB = 1/λ + λ,
−2Y sinh uB = (λ − 1/λ)Y.

Take the first line, subtract the second and add the third. That is the Garrett-Brattain form.


SECOND DERIVATION: MINIMISE THE FREE ENERGY

Student: I'd trust it more if you reached it without multiplying Poisson's equation by du/dx.

Lecturer: Then forget the exponential laws for n and p in a potential. Hold the charge on the gate fixed. That fixes the displacement at the surface, D(0) = Ds, while D → 0 in the bulk. Gauss's law inside is

dD/dx = q(p − n + N), so Qs = −Ds.

Let n(x) and p(x) be any positive trial profiles that obey this. The carriers are classical ideal gases in exchange with the bulk. Relative to the bulk, the grand potential per area is

Ω = ∫ {D²/(2ε) + kT[n ln(n/n0) − n + n0 + p ln(p/p0) − p + p0]} dx,

taken over x > 0. Equilibrium minimises Ω.

Student: That is a minimisation over two functions. Don't you end up at Poisson's equation again?

Lecturer: We can use a lower bound instead. For any real y, the expression n ln(n/n0) − n − ny is smallest at n = n0 exp(y), where it equals −n0 exp(y). So

n ln(n/n0) − n + n0 ≥ ny − n0(exp(y) − 1).

For holes use −y:

p ln(p/p0) − p + p0 ≥ −py − p0(exp(−y) − 1).

Add the two, and replace n − p by n0 − p0 − (1/q)dD/dx. The carrier part of the integrand is then at least

−kT ni S(y) − (kT/q) y dD/dx,

S(y) = λ(exp(−y) − 1) + (exp(y) − 1)/λ + (λ − 1/λ)y.

Student: But y is arbitrary. What does that buy you?

Lecturer: The freedom to choose it well. S is strictly convex, with S(0) = 0 and S′(0) = 0, so it rises without limit on both sides of zero. For each D there is then one y(D) with the sign of D that satisfies

kT ni S(y) = D²/(2ε).

With this choice the field energy cancels, and what remains depends on the end points:

Ω ≥ −(kT/q) ∫ y(D) (dD/dx) dx = (kT/q) ∫ y(D) dD, the last integral running from 0 to Ds.

Student: A bound isn't an equilibrium state. Does any profile reach it?

Lecturer: Equality requires n = n0 exp(y) and p = p0 exp(−y) at each x. Gauss's law then reads

dD/dx = −q ni S′(y(D)).

The right side has the sign opposite to D, so |D| falls. Near zero, S ≈ (λ + 1/λ)y²/2, so y and S′ are both proportional to D, and the tail decays exponentially. The profile therefore exists, has finite Ω and reaches the bound. Any other profile lies higher.

Student: You still have to show that y is the band bending.

Lecturer: Differentiate D² = 2εkT ni S(y) along x and insert dD/dx. For D ≠ 0, this gives

dy/dx = −qD/(εkT) = −qE/kT.

Since y vanishes in the bulk, y = qψ/kT. Its surface value is Y, so

Qs² = Ds² = 2εkT ni S(Y) = (2q ni LDi)² S(Y).

Thus F² = S(Y), the Garrett-Brattain form, and the identity shown earlier turns it into the Kingston-Neustadter form.


A HIGH-RESISTIVITY CRYSTAL

Student: My float-zone silicon has a net acceptor density of 10¹² cm⁻³ at 300 K. Can't I use the depletion formula, |Qs| = √(2εqNAψs)?

Lecturer: Let's test it at a surface potential ψs = 0.3 V. The static dielectric constant is 11.7 at 300 K (compiled value, Ioffe Institute). For ni we take an assumed model value of 10¹⁰ cm⁻³, so the results belong to that model. With NA the net acceptor density, neutrality gives uB = −arsinh(NA/(2ni)). Then:

LDi = 28.9 µm
uB = −4.61, λ = 100
Y = 11.6, us = 7.00

The three terms of F² are:

λ(exp(−Y) − 1) = -100.0
(exp(Y) − 1)/λ = 1095.8
(λ − 1/λ)Y = 1160.5

So F = 46.4, and Qs = −4.30 × 10⁻¹⁰ C/cm². The sign is negative because Y > 0.

Student: And my formula?

Lecturer: Since ni(λ − 1/λ) = NA, it keeps the third term and drops the other two. It gives 0.734 times the full magnitude. The second term, which comes from the electrons, is too large to drop here.


WHAT EACH ROUTE ASSUMES

Student: So may I use the full result for any doping?

Lecturer: For either sign of net doping, and for zero net doping, within the premises. Neither derivation restricts uB further, but the carriers must be nondegenerate from the bulk to the surface.

Both routes share these premises:
- thermal equilibrium and variation along x alone;
- a semiconductor deep enough to reach a neutral, field-free bulk;
- uniform, fully ionised doping, with no other charge inside the semiconductor;
- constant ε and ni, and an electric field set by the averaged charge density.

Student: What is special to the first?

Lecturer: It takes a flat Fermi level and the local laws n = ni exp(u) and p = ni exp(−u) as its starting point. It adds Poisson's equation and integrates it once.

Student: And the second?

Lecturer: It assumes the ideal-gas form of the carrier free energy, exchange of carriers with the bulk, and a minimum of Ω at fixed gate charge. Gauss's law enters as a constraint. The exponential dependence of n and p on the potential comes out as a result.